# Diffusion of a Defect Captured Reversibly by Dilute Immobile Traps: test program

```python
"""Diffusion of a defect that is reversibly captured by dilute immobile traps.

Result under test (uniform equilibrium, at most one defect per trap):
    followed defect:          D_lab  = D / (1 + K*T_f)
    small net neutral excess: D_chem = D / (1 + K*T_f**2/T)
D = free diffusivity, T = total traps, T_f = empty traps,
K = bound / (free * T_f) = association constant.
Example: oxygen vacancies and acceptors in SrTiO3, rough typical inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, identity
from scipy.sparse.linalg import LinearOperator, eigsh, splu
from scipy.special import gammaln

# ---------------- inputs of the example (lengths in cm, energies in eV)
temperature = 500.0
kT = const.k * temperature / const.e
cell = 0.39e-7
migration, binding = 0.60, 0.30
attempt = 1.0e13
traps = 1.0e19
vacancies = traps / 2          # neutrality: charge +2 against charge -1
permittivity = 200.0
film = 100e-7
oxygen_sites = 3 / cell**3
boltz = np.exp(binding / kT)
K = 6 * boltz / oxygen_sites


# ---------------- hopping on the perovskite oxygen sublattice
def hopping_matrix(n, trap_weight, q, gate=1.0):
    """Symmetrized generator, one trap per n**3 cells, wavevector q along x.

    Unit of rate: one free hop; unit of length: the cubic cell.
    gate multiplies the hop rates between trap sites and the outside.
    """
    cells = np.indices((n, n, n)).reshape(3, -1).T
    axes = np.eye(3, dtype=int)
    index, place = [], []
    for s in range(3):
        for sign in (1, -1):
            home = cells if sign == 1 else (cells - axes[s]) % n
            index.append(((home[:, 0] * n + home[:, 1]) * n
                          + home[:, 2]) * 3 + s)
            place.append(0.5 * sign * axes[s])
    weight = np.ones(3 * n**3)
    is_trap = np.zeros(3 * n**3, dtype=bool)
    for sites in index:
        weight[sites[0]] = trap_weight
        is_trap[sites[0]] = True
    rows, cols, vals = [], [], []
    diagonal = np.zeros(3 * n**3)
    for i in range(6):
        for j in range(i + 1, 6):
            if i // 2 == j // 2:
                continue                    # opposite corners: no hop
            a, b = index[i], index[j]
            bond = np.where(is_trap[a] | is_trap[b], gate, 1.0)
            bond[0] = trap_weight           # hops inside the trap
            np.add.at(diagonal, a, bond / weight[a])
            np.add.at(diagonal, b, bond / weight[b])
            link = -bond / np.sqrt(weight[a] * weight[b])
            if q != 0:
                link = link * np.exp(1j * q * (place[j] - place[i])[0])
            rows += [a, b]
            cols += [b, a]
            vals += [link, np.conj(link)]
    every = np.arange(3 * n**3)
    rows.append(every)
    cols.append(every)
    vals.append(diagonal)
    return coo_matrix((np.concatenate(vals),
                       (np.concatenate(rows), np.concatenate(cols)))).tocsc()


def lowest_two(matrix):
    shift = -1e-3
    shifted = (matrix - shift * identity(matrix.shape[0])).tocsc()
    factor = splu(shifted, permc_spec="MMD_AT_PLUS_A")
    inverse = LinearOperator(matrix.shape, matvec=factor.solve,
                             dtype=matrix.dtype)
    values = eigsh(matrix, k=2, sigma=shift, OPinv=inverse,
                   return_eigenvectors=False)
    return np.sort(np.real(values))


def lattice_diffusivity(n, trap_weight, phase=0.01, gate=1.0):
    q = phase / n
    return lowest_two(hopping_matrix(n, trap_weight, q, gate))[0] / q**2


D_hop = 2 / 3      # free diffusivity in units of hop rate * cell**2
D_no_trap = lattice_diffusivity(5, 1.0)
assert abs(D_no_trap / D_hop - 1) < 1e-4


def lattice_law(n):
    return 1 / (1 + 6 * boltz / (3 * n**3))


ratio_5 = lattice_diffusivity(5, boltz) / D_hop
D_10 = lattice_diffusivity(10, boltz)
ratio_10 = D_10 / D_hop
ratio_gate = lattice_diffusivity(10, boltz, gate=0.1) / D_hop
error_5 = abs(ratio_5 / lattice_law(5) - 1)
error_10 = abs(ratio_10 / lattice_law(10) - 1)
# most of the remaining error comes from the fast hops inside the trap
assert error_5 < 0.08 and error_10 < 0.01 and error_10 < error_5 / 4
assert abs(ratio_gate / lattice_law(10) - 1) < 0.01

# exchange rate from the first relaxing mode, then the slowing at finite q
gap = lowest_two(hopping_matrix(10, boltz, 0.0))[1]
gap_gate = lowest_two(hopping_matrix(10, boltz, 0.0, 0.1))[1]
assert gap_gate < 0.7 * gap         # the barrier changes speed, not D_lab
phase = 0.5
decay = D_hop * (phase / 10)**2
release_hop = gap * lattice_law(10)
total = gap + decay
slow_root = (total - np.sqrt(total**2 - 4 * release_hop * decay)) / 2
loss_model = 1 - slow_root / (lattice_law(10) * decay)
loss_lattice = 1 - lattice_diffusivity(10, boltz, phase) / D_10
# the two-state model ignores the depletion profile around each trap
assert abs(loss_lattice / loss_model - 1) < 0.2


# ---------------- nonlinear reaction and diffusion, two labelled species
points = 24
x = (np.arange(points) + 0.5) / points
wave = np.cos(np.pi * x)


def evolve(trap_profile, K_test, free_a, free_b, times):
    release_test = 3e4

    def bound_start(free):
        return (K_test * free * trap_profile
                / (1 + K_test * (free_a + free_b)))

    def rate(_, y):
        a, b, bound_a, bound_b = y.reshape(4, points)
        empty = trap_profile - bound_a - bound_b
        catch_a = release_test * (K_test * a * empty - bound_a)
        catch_b = release_test * (K_test * b * empty - bound_b)
        lap_a = np.diff(np.pad(a, 1, mode="edge"), 2) * points**2
        lap_b = np.diff(np.pad(b, 1, mode="edge"), 2) * points**2
        return np.concatenate([lap_a - catch_a, lap_b - catch_b,
                               catch_a, catch_b])

    start = np.concatenate([free_a, free_b,
                            bound_start(free_a), bound_start(free_b)])
    run = solve_ivp(rate, (0, times[-1]), start, method="BDF",
                    t_eval=times, rtol=1e-8, atol=1e-11)
    assert run.success
    y = run.y.T.reshape(len(times), 4, points)
    return y[:, 0] + y[:, 2], y[:, 1] + y[:, 3]


K_test, free_test = 3.0, 0.5
empty_test = 1 / (1 + K_test * free_test)
half = np.full(points, free_test / 2)
ripple = 1e-3 * wave
times = [0.05, 0.25]
one = np.ones(points)
A, B = evolve(one, K_test, half + ripple, half - ripple, times)
signal = (A - B) @ wave
pde_lab = np.log(signal[0] / signal[1]) / 0.2 / np.pi**2
A, B = evolve(one, K_test, half + ripple, half + ripple, times)
signal = (A + B) @ wave
pde_chem = np.log(signal[0] / signal[1]) / 0.2 / np.pi**2
law_lab = 1 / (1 + K_test * empty_test)
law_chem = 1 / (1 + K_test * empty_test**2)
assert abs(pde_lab / law_lab - 1) < 0.01      # grid error about 0.14 %
assert abs(pde_chem / law_chem - 1) < 0.01

# traps that vary in space: start from a uniform total, wait for rest
profile = 0.2 + 1.8 * x
few = 1e-3 / (1 + K_test * profile)
A, B = evolve(profile, K_test, few, few, [0.1, 8.0])
rest = (A + B)[-1]
pile_up = rest[-1] / rest[0]
pile_law = (1 + K_test * profile[-1]) / (1 + K_test * profile[0])
assert abs(pile_up / pile_law - 1) < 0.01

# ---------------- mean square displacement from the Fourier propagator
k_msd, r_msd, t_msd, q_msd = 2.0, 1.0, 0.7, 1e-3
move = np.array([[-k_msd - q_msd**2, r_msd], [k_msd, -r_msd]])
spread = expm(move * t_msd)
both = k_msd + r_msd
for start, extra in ((np.array([r_msd, k_msd]) / both, 0.0),
                     (np.array([1.0, 0.0]), 2 * k_msd / both**2
                      * (1 - np.exp(-both * t_msd)))):
    msd = 2 * (1 - (spread @ start).sum()) / q_msd**2
    assert abs(msd - (2 * r_msd / both * t_msd + extra)) < 1e-5

# ---------------- the example: mass action and diffusivities
linear = 1 + K * (traps - vacancies)
free = (-linear + np.sqrt(linear**2 + 4 * K * vacancies)) / (2 * K)
bound = vacancies - free
empty = traps - bound

# explicit sum over all arrangements of 1000 vacancies and 2000 traps
n_traps, n_vac = 2000, 1000
n_open = n_traps * oxygen_sites / traps - 6 * n_traps
m = np.arange(n_vac + 1)


def log_choose(n, k):
    return gammaln(n + 1) - gammaln(k + 1) - gammaln(n - k + 1)


log_weight = (log_choose(n_traps, m) + m * np.log(6 * boltz)
              + log_choose(n_open, n_vac - m))
chance = np.exp(log_weight - log_weight.max())
bound_count = (chance @ m) / chance.sum() / n_vac
assert abs(bound_count / (bound / vacancies) - 1) < 3e-3

hop_rate = attempt * np.exp(-migration / kT)
D = D_hop * hop_rate * cell**2
factor_lab = 1 / (1 + K * empty)
factor_all = 1 / (1 + K * traps)
factor_chem = 1 / (1 + K * empty**2 / traps)
assert abs(factor_lab - free / vacancies) < 1e-10

# ---------------- size of what is neglected
# k_f is taken from one block size, with capture at the free hop rate;
# it is not converged in block size and is somewhat lower for isolated traps
lattice_traps = 1 / (1000 * cell**3)
capture = gap * hop_rate / (lattice_traps + 1 / K)
release = capture / K
catch = capture * empty
film_decay = D * (np.pi / film)**2
film_loss = catch * film_decay / (catch + release)**2
exact = np.linalg.eigvals(np.array([[catch + film_decay, -release],
                                    [-catch, release]])).real.min()
film_exact = 1 - exact / (factor_lab * film_decay)
assert abs(film_loss / film_exact - 1) < 0.05

bjerrum = (const.e**2 / (4 * np.pi * const.epsilon_0 * permittivity
                         * const.k * temperature)) * 100
screening = 1 / np.sqrt(4 * np.pi * bjerrum * 4 * free)
K_screened = np.exp(-2 * bjerrum / screening)
variance = 2 * np.pi * traps * (2 * bjerrum)**2 * screening


def free_fraction(energy, double=False, repel=0.0):
    """Mobile fraction; optionally two vacancies may share one trap."""
    site = np.exp(energy / kT) / oxygen_sites
    near = np.exp(-repel * 4 * bjerrum / (cell / np.sqrt(2)))
    far = np.exp(-repel * 4 * bjerrum / cell)
    pair = site**2 * (12 * near + 3 * far) if double else 0.0

    def excess(c):
        single, twin = 6 * site * c, pair * c**2
        held = traps * (single + 2 * twin) / (1 + single + twin)
        return c + held - vacancies
    return brentq(excess, 0, vacancies, rtol=1e-12) / vacancies


assert abs(free_fraction(binding) / factor_lab - 1) < 1e-8

# ---------------- output
print("INPUTS (rough typical values for SrTiO3)")
print(f"temperature {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"cubic cell {cell*1e7:.2f} nm, film {film*1e7:.0f} nm")
print(f"migration {migration:.2f} eV, binding {binding:.2f} eV")
print(f"attempt frequency {attempt:.1e} 1/s")
print(f"relative permittivity {permittivity:.0f}")
print(f"acceptor traps T = {traps:.2e} cm^-3")
print(f"all vacancies C = {vacancies:.2e} cm^-3")
print("EXAMPLE")
print(f"oxygen sites N = {oxygen_sites:.3e} cm^-3")
print(f"exp(binding/kT) = {boltz:.1f}")
print(f"association constant K = {K:.3e} cm^3")
print(f"free vacancies c = {free:.3e} cm^-3")
print(f"bound vacancies b = {bound:.3e} cm^-3")
print(f"empty traps T_f = {empty:.3e} cm^-3")
print(f"K*T_f = {K*empty:.4f}, K*T = {K*traps:.4f}, K*c = {K*free:.4f}")
print(f"free hop rate to one neighbour = {hop_rate:.3e} 1/s")
print(f"free diffusivity D = {D:.3e} cm^2/s")
print(f"D_lab/D = {factor_lab:.4f}")
print(f"D_lab = {D*factor_lab:.3e} cm^2/s")
print(f"      = {D*factor_lab*1e8:.3f} nm^2/us")
print(f"factor if all traps are counted = {factor_all:.4f}")
print(f"factor for a neutral net excess = {factor_chem:.4f}")
print("NEGLECTED EFFECTS")
print(f"capture coefficient k_f, from one block size = {capture:.3e} cm^3/s")
print(f"capture radius k_f/(4 pi D) = {capture/(4*np.pi*D)*1e7:.3f} nm")
print(f"capture rate k = {catch:.3e} 1/s, release r = {release:.3e} 1/s")
print(f"film: D q^2 = {film_decay:.3e} 1/s")
print(f"film: slowing, first order {film_loss:.5f}, exact {film_exact:.5f}")
print(f"film: relaxation time = {1e3/(factor_lab*film_decay):.3f} ms")
print(f"D_lab/D, double filling, no repulsion = "
      f"{free_fraction(binding, True):.4f}")
print(f"D_lab/D, double filling, repulsion = "
      f"{free_fraction(binding, True, 1.0):.4f}")
print(f"D_lab/D, binding 0.05 eV weaker = "
      f"{free_fraction(binding - 0.05):.4f}")
print(f"D_lab/D, binding 0.05 eV stronger = "
      f"{free_fraction(binding + 0.05):.4f}")
print(f"screening length, free vacancies only = {screening*1e7:.2f} nm")
print(f"K multiplied by this screening = {K_screened:.4f}")
print(f"variance of random potential/kT, same screening = {variance:.4f}")
print(f"trap-site fraction = {6*traps/oxygen_sites:.5f}")
print("TESTS")
print(f"lattice 5^3 cells: D ratio {ratio_5:.5f}, law {lattice_law(5):.5f}")
print(f"lattice 10^3 cells: D ratio {ratio_10:.5f}, "
      f"law {lattice_law(10):.5f}")
print(f"same, capture hops 10 times slower, q small but finite: {ratio_gate:.5f}")
print(f"exchange rate/hop rate: {gap:.5f}, slower hops {gap_gate:.5f}")
print(f"slowing at q*length 0.5, each against its own long-wave D: lattice {loss_lattice:.4f}, "
      f"two-state {loss_model:.4f}")
print(f"K*T = {K_test:.1f}, K*c = {K_test*free_test:.1f} in the next two")
print(f"labelled: simulated {pde_lab:.4f}, law {law_lab:.4f}")
print(f"net excess: simulated {pde_chem:.4f}, law {law_chem:.4f}")
print(f"uneven traps, end ratio of C: {pile_up:.4f}, law {pile_law:.4f}")
print(f"bound fraction: counted {bound_count:.5f}, "
      f"mass action {bound/vacancies:.5f}")
print("every check passed")
```

Output:

```
INPUTS (rough typical values for SrTiO3)
temperature 500 K, kT = 0.04309 eV
cubic cell 0.39 nm, film 100 nm
migration 0.60 eV, binding 0.30 eV
attempt frequency 1.0e+13 1/s
relative permittivity 200
acceptor traps T = 1.00e+19 cm^-3
all vacancies C = 5.00e+18 cm^-3
EXAMPLE
oxygen sites N = 5.057e+22 cm^-3
exp(binding/kT) = 1056.5
association constant K = 1.253e-19 cm^3
free vacancies c = 2.566e+18 cm^-3
bound vacancies b = 2.434e+18 cm^-3
empty traps T_f = 7.566e+18 cm^-3
K*T_f = 0.9484, K*T = 1.2534, K*c = 0.3217
free hop rate to one neighbour = 8.959e+06 1/s
free diffusivity D = 9.085e-09 cm^2/s
D_lab/D = 0.5133
D_lab = 4.663e-09 cm^2/s
      = 0.466 nm^2/us
factor if all traps are counted = 0.4438
factor for a neutral net excess = 0.5822
NEGLECTED EFFECTS
capture coefficient k_f, from one block size = 2.654e-15 cm^3/s
capture radius k_f/(4 pi D) = 0.232 nm
capture rate k = 2.008e+04 1/s, release r = 2.117e+04 1/s
film: D q^2 = 8.966e+02 1/s
film: slowing, first order 0.01058, exact 0.01058
film: relaxation time = 2.173 ms
D_lab/D, double filling, no repulsion = 0.4597
D_lab/D, double filling, repulsion = 0.5063
D_lab/D, binding 0.05 eV weaker = 0.7448
D_lab/D, binding 0.05 eV stronger = 0.2808
screening length, free vacancies only = 6.81 nm
K multiplied by this screening = 0.9521
variance of random potential/kT, same screening = 0.0478
trap-site fraction = 0.00119
TESTS
lattice 5^3 cells: D ratio 0.05669, law 0.05585
lattice 10^3 cells: D ratio 0.32199, law 0.32123
same, capture hops 10 times slower, q small but finite: 0.32036
exchange rate/hop rate: 0.00736, slower hops 0.00111
slowing at q*length 0.5, each against its own long-wave D: lattice 0.1402, two-state 0.1409
K*T = 3.0, K*c = 1.5 in the next two
labelled: simulated 0.4539, law 0.4545
net excess: simulated 0.6747, law 0.6757
uneven traps, end ratio of C: 4.0194, law 4.0219
bound fraction: counted 0.48707, mass action 0.48675
every check passed
```
